# Diode ideality one does not exclude trap-assisted recombination: a program that tests the result

```python
"""
Result under test: Shockley-Read-Hall (SRH) recombination in a p-type
quasi-neutral base under low injection gives
    J = q n0 (L/tau) tanh(Wb/L) [exp(V/VT) - 1],   ideality m = 1,
    tau = [tau_n (p0+p1) + tau_p (n0+n1)] / (p0+n0),  L^2 = D tau,
although every carrier recombines through a trap.
Symbols: n, p electron and hole density; n0, p0 their equilibrium values;
n1, p1 densities with the Fermi level at the trap; tau_n, tau_p capture
lifetimes; V applied voltage; VT = kT/q; m = dV / (VT d ln J).
The reference is a finite-volume solution of Poisson's equation and both
continuity equations. Both contacts block minority carriers, so the terminal
current equals q times the integrated SRH rate. Lengths are in cm.
Potentials inside the solver are in units of VT.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.integrate import trapezoid

Q = const.e
TEMP = 300.0
VT = const.k * TEMP / Q
EPS = 11.7 * const.epsilon_0 / 100.0       # F/cm
NI, NA, ND = 1e10, 1e16, 1e18              # cm^-3
MU_N, MU_P = 1100.0, 400.0                 # cm^2/(V s)
DN, DP = MU_N * VT, MU_P * VT
TAU = 1e-5                                 # s
W_BASE, W_EMITTER = 200e-4, 1e-4           # cm
X_SPLIT = 0.6e-4                           # start of the neutral base, cm
STEP = 0.005                               # V, for numerical slopes
mp.mp.dps = 50


# ---------- SRH rate from the balance of capture and emission ----------
n, p, n1, ni, tn, tp, f = sp.symbols("n p n1 ni tn tp f", positive=True)
p1 = ni**2 / n1
electron_net = (n * (1 - f) - n1 * f) / tn
hole_net = (p * f - p1 * (1 - f)) / tp
occupancy = sp.solve(sp.Eq(electron_net, hole_net), f)[0]
srh = (n * p - ni**2) / (tp * (n + n1) + tn * (p + p1))
assert sp.simplify(electron_net.subs(f, occupancy) - srh) == 0


def trap_rate(n_e, n_h, tau_n, tau_p, trap_ev):
    """Net electron capture rate from the steady trap occupancy."""
    d1 = NI * mp.exp(mp.mpf(trap_ev) / VT)
    d2 = mp.mpf(NI)**2 / d1
    occ = (n_e / tau_n + d2 / tau_p) / ((n_e + d1) / tau_n
                                        + (n_h + d2) / tau_p)
    return (n_e * (1 - occ) - d1 * occ) / tau_n


def tau_linear(tau_n, tau_p, trap_ev):
    """Low-injection lifetime, the derived formula."""
    d1 = NI * np.exp(trap_ev / VT)
    d2 = NI**2 / d1
    n0 = NI**2 / NA
    return (tau_n * (NA + d2) + tau_p * (n0 + d1)) / (NA + n0)


for level in (-0.35, 0.0, 0.45):
    p0_mp = mp.mpf(NA)
    n0_mp = mp.mpf(NI)**2 / p0_mp
    small = mp.mpf(1)
    direct = small / trap_rate(n0_mp + small, p0_mp + small,
                               TAU, 5 * TAU, level)
    assert abs(float(direct) / tau_linear(TAU, 5 * TAU, level) - 1) < 1e-6


def local_ideality(excess_ratio, lifetime_ratio):
    """Ideality of the local rate at given excess/doping, midgap trap."""
    p0_ = mp.mpf(NA)
    n0_ = mp.mpf(NI)**2 / p0_
    d = excess_ratio * p0_
    v_mid = mp.log((p0_ + d) * (n0_ + d) / mp.mpf(NI)**2)

    def log_rate(v):
        s = p0_ + n0_
        c = mp.mpf(NI)**2 * (mp.exp(v) - 1)
        dn = (-s + mp.sqrt(s * s + 4 * c)) / 2
        return mp.log(trap_rate(n0_ + dn, p0_ + dn, TAU,
                                lifetime_ratio * TAU, 0))
    dv = mp.mpf("1e-6")
    return float(2 * dv / (log_rate(v_mid + dv) - log_rate(v_mid - dv)))


for ratio, y in ((1, 0.01), (100, 0.001), (100, 0.01)):
    assert abs(local_ideality(y, ratio) / (1 + (1 + ratio) * y) - 1) < 0.03
m_local_asym = local_ideality(0.01, 100)
m_local_sym = local_ideality(0.01, 1)
m_high = local_ideality(100.0, 1)
assert abs(m_high - 2) < 0.04


# ---------- full drift-diffusion solution ----------
def bernoulli(x):
    safe = np.where(np.abs(x) < 1e-10, 1e-10, x)
    return safe / np.expm1(safe)


def tridiagonal(lower, diag, upper, rhs):
    ab = np.zeros((3, len(diag)))
    ab[0, 1:], ab[1], ab[2, :-1] = upper, diag, lower
    return solve_banded((1, 1), ab, rhs)


def solve_poisson(psi, phi_n, phi_p, doping, h, vol):
    link = EPS * VT / Q / h
    for _ in range(400):
        ne, nh = NI * np.exp(psi - phi_n), NI * np.exp(phi_p - psi)
        flux = link * np.diff(psi)
        residual = -vol * (ne - nh - doping)
        residual[:-1] += flux
        residual[1:] -= flux
        diag = vol * (ne + nh)
        diag[:-1] += link
        diag[1:] += link
        change = np.clip(tridiagonal(-link, diag, -link, residual), -1, 1)
        psi = psi + change
        if np.max(np.abs(change)) < 1e-10:
            return psi
    raise AssertionError("Poisson iteration did not converge")


def solve_carrier(pot, diff, other, den, h, vol, fixed, value):
    """Density with exponential fitting; one end fixed, the other blocked."""
    delta = np.diff(pot)
    to_next = diff / h * bernoulli(delta)
    to_here = diff / h * bernoulli(-delta)
    diag = vol * other / den
    diag[:-1] += to_here
    diag[1:] += to_next
    upper, lower = -to_next, -to_here
    rhs = vol * NI**2 / den
    if fixed == 0:
        upper[0] = 0.0
    else:
        lower[-1] = 0.0
    rhs[fixed] = diag[fixed] * value
    return tridiagonal(lower, diag, upper, rhs)


def sweep(volts, tau_n=TAU, tau_p=TAU, trap_ev=0.0, refine=1):
    r = refine
    left = np.concatenate([np.linspace(0, 1e-5, 100 * r + 1)[1:],
                           np.geomspace(1e-5, W_EMITTER, 60 * r + 1)[1:]])
    right = np.concatenate([np.linspace(0, X_SPLIT, 300 * r + 1),
                            np.geomspace(X_SPLIT, W_BASE, 300 * r + 1)[1:]])
    x = np.concatenate([-left[::-1], right])
    zero, split = len(left), len(left) + 300 * r
    h = np.diff(x)
    vol = np.zeros(len(x))
    vol[:-1] += h / 2
    vol[1:] += h / 2
    doping = np.where(np.arange(len(x)) < zero, ND, -NA).astype(float)
    hl, hr = h[zero - 1], h[zero]
    doping[zero] = (ND * hl - NA * hr) / (hl + hr)
    d1 = NI * np.exp(trap_ev / VT)
    d2 = NI**2 / d1
    psi = np.arcsinh(doping / (2 * NI))
    phi_n, phi_p = np.zeros(len(x)), np.zeros(len(x))
    v_old, out = 0.0, {}
    for volt in volts:
        v = volt / VT
        phi_n = phi_n - (v - v_old)
        psi[:zero] -= v - v_old
        v_old, j_old = v, 0.0
        for _ in range(500):
            before = psi
            psi = solve_poisson(psi, phi_n, phi_p, doping, h, vol)
            ne, nh = NI * np.exp(psi - phi_n), NI * np.exp(phi_p - psi)
            den = tau_p * (ne + d1) + tau_n * (nh + d2)
            ne = solve_carrier(psi, DN, nh, den, h, vol, 0,
                               NI * np.exp(psi[0] + v))
            den = tau_p * (ne + d1) + tau_n * (nh + d2)
            nh = solve_carrier(-psi, DP, ne, den, h, vol, -1,
                               NI * np.exp(-psi[-1]))
            phi_n, phi_p = psi - np.log(ne / NI), psi + np.log(nh / NI)
            den = tau_p * (ne + d1) + tau_n * (nh + d2)
            rate = (ne * nh - NI**2) / den
            j = Q * trapezoid(rate, x)
            done = (np.max(np.abs(psi - before)) < 1e-7
                    and abs(j / j_old - 1) < 1e-7) if j_old else False
            j_old = j
            if done:
                break
        else:
            raise AssertionError("drift-diffusion did not converge")
        base = Q * trapezoid(rate[split:], x[split:])
        em = x <= -0.99e-5
        out[round(volt, 4)] = dict(
            total=j, base=base, junction=j - base,
            emitter=Q * trapezoid(rate[em], x[em]),
            radiative=Q * trapezoid(ne * nh - NI**2, x),
            rad_base=Q * trapezoid((ne * nh - NI**2)[split:], x[split:]),
            edge_product=ne[split] * nh[split] / NI**2,
            edge_excess=ne[split] / NA,
            peak_field=np.max(np.abs(np.diff(psi) / h)) * VT)
    return out


def with_neighbours(volts):
    return sorted(round(v + s, 4) for v in volts for s in (-STEP, 0, STEP))


def ideality(result, volt, part):
    hi = result[round(volt + STEP, 4)][part]
    lo = result[round(volt - STEP, 4)][part]
    return 2 * STEP / (VT * np.log(hi / lo))


def base_saturation(tau):
    """Derived saturation current density of the neutral base, A/cm^2."""
    length = np.sqrt(DN * tau)
    return (Q * NI**2 / NA * length / tau
            * np.tanh((W_BASE - X_SPLIT) / length))


biases = (0.2, 0.3, 0.4, 0.5, 0.6)
mid = sweep([0.05] + with_neighbours(biases))
tau_mid = tau_linear(TAU, TAU, 0.0)
j0 = base_saturation(tau_mid)
for volt in (0.05, 0.2, 0.3, 0.4, 0.5):
    assert abs(mid[volt]["base"] / (j0 * np.expm1(volt / VT)) - 1) < 5e-3
    assert abs(mid[volt]["edge_product"] / np.exp(volt / VT) - 1) < 5e-3
assert abs(ideality(mid, 0.4, "base") - 1) < 1e-3
assert abs(ideality(mid, 0.5, "total") - 1) < 0.015

# depletion region, midgap trap: current and slope
bend = np.log(NA / NI) - 0.3 / VT / 2 - 1
field_03 = np.sqrt(2 * Q * NA * VT * bend / EPS)
j_dep = Q * NI * np.exp(0.15 / VT) * np.pi * VT / (2 * TAU * field_03)
m_dep = 1 / (0.5 + 0.25 / bend)
assert abs(mid[0.3]["junction"] / j_dep - 1) < 0.08
assert abs(ideality(mid, 0.3, "junction") / m_dep - 1) < 0.03

# trap away from midgap
LEVEL = -0.35
off = sweep(with_neighbours((0.3, 0.5)), trap_ev=LEVEL)
tau_off = tau_linear(TAU, TAU, LEVEL)
for volt in (0.3, 0.5):
    expected = base_saturation(tau_off) * np.expm1(volt / VT)
    assert abs(off[volt]["base"] / expected - 1) < 5e-3
    assert abs(ideality(off, volt, "base") - 1) < 5e-3
m_off_junction = ideality(off, 0.3, "junction")
assert 0.98 < m_off_junction < 1.06

# slow hole capture: the law fails although excess << doping
asym = sweep(with_neighbours((0.4, 0.6)), tau_p=100 * TAU)
assert abs(ideality(asym, 0.4, "total") - 1) < 0.02
assert asym[0.6]["edge_excess"] < 0.02
assert ideality(asym, 0.6, "total") > 1.2

# radiative recombination has the same slope and a constant share
B_RAD = 5e-15                              # cm^3/s, rough
share = {v: B_RAD * mid[v]["rad_base"] / mid[v]["base"] for v in (0.3, 0.5)}
for v in share:
    assert abs(share[v] / (B_RAD * NA * tau_mid) - 1) < 5e-3
assert abs(ideality(mid, 0.4, "radiative") - 1) < 2e-3

# mesh refinement
fine = sweep([0.3, 0.5], refine=2)
shift_total = fine[0.5]["total"] / mid[0.5]["total"] - 1
shift_junction = fine[0.3]["junction"] / mid[0.3]["junction"] - 1
assert abs(shift_total) < 1e-3 and abs(shift_junction) < 1e-2

# sizes of neglected effects
AUGER = 1e-30                              # cm^6/s, rough
resistance = W_BASE / (Q * MU_P * NA)
trap_density = 1 / (TAU * 1e-15 * 1e7)     # capture 1e-15 cm^2, 1e7 cm/s
bend_05 = np.log(NA / NI) - 0.5 / VT / 2 - 1
field_05 = np.sqrt(2 * Q * NA * VT * bend_05 / EPS)
field_tunnel = (np.sqrt(24 * 0.25 * const.m_e * (const.k * TEMP)**3)
                / (Q * const.hbar) / 100)
reduced = field_05 / field_tunnel
tunnel_gain = 2 * np.sqrt(3 * np.pi) * reduced * np.exp(reduced**2)
junction_share = mid[0.5]["junction"] / mid[0.5]["total"]
emitter_share = mid[0.5]["emitter"] / mid[0.5]["total"]

print(f"temperature {TEMP:.0f} K, kT/q = {VT*1e3:.3f} mV")
print(f"NA = {NA:.0e}, ND = {ND:.0e}, ni = {NI:.0e} cm^-3")
print(f"mobilities: electrons {MU_N:.0f}, holes {MU_P:.0f} cm2/Vs")
print(f"base {W_BASE*1e4:.0f} um, emitter {W_EMITTER*1e4:.0f} um")
print(f"neutral base counted from {X_SPLIT*1e4:.1f} um")
print(f"tau_n = tau_p = {TAU*1e6:.0f} us, midgap trap")
print(f"n0 in base = {NI**2/NA:.1e} cm^-3, D_n = {DN:.2f} cm2/s")
print(f"diffusion length = {np.sqrt(DN*tau_mid)*1e4:.1f} um")
print(f"J0 of base, formula = {j0:.4e} A/cm2")
print("V (V) | J total, base, junction (A/cm2) | m total, base, junction")
for v in biases:
    a = mid[v]
    ms = [ideality(mid, v, k) for k in ("total", "base", "junction")]
    print(f"{v:.1f} | {a['total']:.3e} {a['base']:.3e} {a['junction']:.3e}"
          f" | {ms[0]:.4f} {ms[1]:.4f} {ms[2]:.3f}")
print("base current, solver/formula, at 0.05, 0.3, 0.5 V: " + " ".join(
    f"{mid[v]['base']/(j0*np.expm1(v/VT)):.4f}" for v in (0.05, 0.3, 0.5)))
print(f"edge np/(ni^2 exp(V/VT)) at 0.5 V = "
      f"{mid[0.5]['edge_product']/np.exp(0.5/VT):.4f}")
print("edge n/NA at 0.5, 0.6 V: "
      f"{mid[0.5]['edge_excess']:.2e} {mid[0.6]['edge_excess']:.2e}")
print(f"0.3 V, field where n = p: {field_03/1e6:.4f} MV/cm")
print(f"0.3 V, junction formula: J = {j_dep:.3e} A/cm2, m = {m_dep:.3f}")
print(f"trap {LEVEL:.2f} eV from midgap: tau = {tau_off*1e6:.2f} us")
print(f"  J0 of base, formula = {base_saturation(tau_off):.4e} A/cm2")
print(f"  m at 0.3 V: base {ideality(off, 0.3, 'base'):.4f}, "
      f"junction {m_off_junction:.3f}")
print(f"tau_p = 100 tau_n: diode m at 0.4 V = "
      f"{ideality(asym, 0.4, 'total'):.4f}")
print(f"  diode m at 0.6 V = {ideality(asym, 0.6, 'total'):.3f}, "
      f"edge n/NA = {asym[0.6]['edge_excess']:.2e}")
print(f"local m at excess/NA = 0.01: tau_p/tau_n = 1: {m_local_sym:.3f}, "
      f"100: {m_local_asym:.3f}")
print(f"local m at excess/NA = 100, equal lifetimes: {m_high:.3f}")
print(f"radiative coefficient (rough) {B_RAD:.0e} cm3/s")
print(f"radiative/SRH in base at 0.3, 0.5 V: {share[0.3]:.3e} "
      f"{share[0.5]:.3e}")
print(f"m of radiative rate at 0.4 V = {ideality(mid, 0.4, 'radiative'):.4f}")
print(f"mesh halving: total J at 0.5 V shifts {shift_total:.1e} (relative)")
print(f"mesh halving: junction J at 0.3 V shifts {shift_junction:.1e}")
print("Neglected or limiting effects:")
print(f"Auger/SRH in base only (coefficient {AUGER:.0e} cm6/s, rough): "
      f"{AUGER*NA**2*tau_mid:.1e}")
print(f"emitter share at 0.5 V: {emitter_share:.1e}; with 50 meV gap "
      f"narrowing {emitter_share*np.exp(0.05/VT):.1e}")
print(f"base resistance {resistance:.4f} ohm cm2; J R/VT at 0.5, 0.6 V: "
      f"{mid[0.5]['total']*resistance/VT:.1e} "
      f"{mid[0.6]['total']*resistance/VT:.1e}")
print(f"trap density/NA (capture 1e-15 cm2, 1e7 cm/s): {trap_density/NA:.1e}")
print(f"ND/Nc (Nc = 2.8e19 cm^-3, rough): {ND/2.8e19:.3f}")
print(f"peak field at 0.5 V: {mid[0.5]['peak_field']/1e6:.4f} MV/cm")
print(f"junction share of J at 0.5 V: {junction_share:.2e}")
print(f"tunnelling gain of local rate where n = p, 0.5 V (mass 0.25): "
      f"{tunnel_gain:.2f}")
print(f"  gain of total J if it held across the whole junction: {tunnel_gain*junction_share:.1e}")
print(f"apparent m if junction is 10 K hotter than assumed: "
      f"{(TEMP+10)/TEMP:.3f}")
print("PASS")
```

It prints:

```
temperature 300 K, kT/q = 25.852 mV
NA = 1e+16, ND = 1e+18, ni = 1e+10 cm^-3
mobilities: electrons 1100, holes 400 cm2/Vs
base 200 um, emitter 1 um
neutral base counted from 0.6 um
tau_n = tau_p = 10 us, midgap trap
n0 in base = 1.0e+04 cm^-3, D_n = 28.44 cm2/s
diffusion length = 168.6 um
J0 of base, formula = 2.2377e-12 A/cm2
V (V) | J total, base, junction (A/cm2) | m total, base, junction
0.2 | 1.676e-08 5.114e-09 1.165e-08 | 1.4739 0.9996 1.862
0.3 | 3.384e-07 2.448e-07 9.355e-08 | 1.1445 1.0000 1.840
0.4 | 1.252e-05 1.171e-05 8.059e-07 | 1.0281 1.0001 1.736
0.5 | 5.688e-04 5.601e-04 8.735e-06 | 1.0058 1.0007 1.491
0.6 | 2.621e-02 2.605e-02 1.545e-04 | 1.0299 1.0288 1.249
base current, solver/formula, at 0.05, 0.3, 0.5 V: 0.9986 0.9983 0.9973
edge np/(ni^2 exp(V/VT)) at 0.5 V = 0.9976
edge n/NA at 0.5, 0.6 V: 2.50e-04 1.16e-02
0.3 V, field where n = p: 0.0237 MV/cm
0.3 V, junction formula: J = 9.095e-08 A/cm2, m = 1.867
trap -0.35 eV from midgap: tau = 17.58 us
  J0 of base, formula = 1.4514e-12 A/cm2
  m at 0.3 V: base 1.0000, junction 1.013
tau_p = 100 tau_n: diode m at 0.4 V = 1.0040
  diode m at 0.6 V = 1.780, edge n/NA = 1.17e-02
local m at excess/NA = 0.01: tau_p/tau_n = 1: 1.020, 100: 1.990
local m at excess/NA = 100, equal lifetimes: 2.000
radiative coefficient (rough) 5e-15 cm3/s
radiative/SRH in base at 0.3, 0.5 V: 5.000e-04 5.002e-04
m of radiative rate at 0.4 V = 1.0000
mesh halving: total J at 0.5 V shifts -7.2e-06 (relative)
mesh halving: junction J at 0.3 V shifts 5.4e-06
Neglected or limiting effects:
Auger/SRH in base only (coefficient 1e-30 cm6/s, rough): 1.0e-03
emitter share at 0.5 V: 6.4e-05; with 50 meV gap narrowing 4.4e-04
base resistance 0.0312 ohm cm2; J R/VT at 0.5, 0.6 V: 6.9e-04 3.2e-02
trap density/NA (capture 1e-15 cm2, 1e7 cm/s): 1.0e-03
ND/Nc (Nc = 2.8e19 cm^-3, rough): 0.036
peak field at 0.5 V: 0.0544 MV/cm
junction share of J at 0.5 V: 1.54e-02
tunnelling gain of local rate where n = p, 0.5 V (mass 0.25): 0.26
  gain of total J if it held across the whole junction: 4.1e-03
apparent m if junction is 10 K hotter than assumed: 1.033
PASS
```
